# Bracketing and selecting coverage roots of the Fowler–Guggenheim isotherm

## What goes wrong

Take a surface at 350 K whose adsorbed molecules attract one another, and solve its Fowler–Guggenheim isotherm at 0.20 Torr by iterating from an empty surface. With the parameters used below, the iteration settles at a coverage of 0.032. That number satisfies the isotherm, but the equilibrium coverage is 0.985. The solver has found a state that is only metastable in this mean-field model, and its small residual gives no warning.

The isotherm can have three roots. Being below the critical temperature is necessary for this, but not sufficient: the pressure must also lie strictly between two spinodal pressures. Outside that window there is one root, and on either edge two roots merge. The scheme below encloses every root in its own finite bracket and selects the equilibrium one by its grand potential.

## Model and isotherm

Let \(M\) equivalent sites hold \(N=\theta M\) molecules, at most one per site. Each molecule is bound by \(E_b>0\), and each occupied pair of neighbouring sites contributes \(-|w|\). A site has \(z\) neighbours, so there are \(zM/2\) neighbour pairs; the half prevents double counting. Random mixing, the mean-field assumption, makes both members of a pair occupied with probability \(\theta^2\). With \(u=z|w|\), the energy per site is

\[
-E_b\theta-\frac{u}{2}\theta^2 .
\]

There are \(M!/[N!(M-N)!]\) arrangements. Stirling's formula, \(\ln M!\simeq M\ln M-M\), gives their entropy, and the free energy per site becomes

\[
f=-E_b\theta-\frac u2\theta^2+kT[\theta\ln\theta+(1-\theta)\ln(1-\theta)].
\]

The surface exchanges molecules with an ideal gas at fixed \(T\) and \(p\). The translational partition function of one gas molecule is \(V/\Lambda^3\), where \(\Lambda=h_P/\sqrt{2\pi mkT}\) and \(h_P\) is Planck's constant. Hence

\[
\mu=-kT\ln\frac{V}{N_g\Lambda^3}=kT\ln\frac{p\Lambda^3}{kT},
\]

because \(V/N_g=kT/p\). Vibrations on the site and rotations in the gas would multiply the constant \(K\) below by the ratio of the adsorbed to the gas internal partition function. This ratio is set to one here. That is a rough choice: for water at 350 K the gas rotations alone contribute a factor of about 55, which the site vibrations offset to an extent that depends on their frequencies. Take \(E_b\) to include the zero-point energy of the site vibrations. With six stiff modes spread between about 200 and 700 cm⁻¹, the ratio is then only about 0.1; with soft ones it can exceed one. The spinodal and coexistence pressures scale inversely with it, so they could be some ten times higher than the values given below.

At fixed \(\mu\), the quantity to minimise is the grand potential per site, \(\omega=f-\mu\theta\). The reason is statistical: coverage \(\theta\) enters the grand-canonical sum with weight \(\exp(-M\omega/kT)\), apart from factors that do not grow exponentially with \(M\). For large \(M\) the lowest \(\omega\) dominates. Differentiating,

\[
\frac{d\omega}{d\theta}=-E_b-u\theta+kT\ln\frac{\theta}{1-\theta}-\mu .
\]

Set this to zero, divide by \(kT\), and define

\[
a=\frac{u}{kT},\qquad K=\frac{\Lambda^3}{kT}e^{E_b/kT},\qquad x=\ln(Kp)=\frac{\mu+E_b}{kT}.
\]

The result is the isotherm,

\[
\ln\frac{\theta}{1-\theta}-a\theta=x,
\qquad Kp=\frac{\theta}{1-\theta}e^{-a\theta}.
\]

Every root is thus a stationary point of \(\omega\), but a stationary point need not be a minimum.

## Spinodals and the three-root window

The second derivative is

\[
\frac{d^2\omega}{d\theta^2}=\frac{kT}{\theta(1-\theta)}-u .
\]

It vanishes when \(\theta(1-\theta)=1/a\). Solving this quadratic gives the spinodal coverages

\[
\theta_{s\pm}=\frac{1\pm s}{2},\qquad s=\sqrt{1-\frac4a}=\sqrt{1-\frac{T}{T_c}},\qquad T_c=\frac{u}{4k}.
\]

For \(T<T_c\), \(\omega\) curves downward between the spinodals, so a root there is a maximum and is unstable. Roots outside them are minima.

The logarithm of the odds is a better unknown than \(\theta\):

\[
y=\ln\frac{\theta}{1-\theta},\qquad \theta=\sigma(y)=\frac1{1+e^{-y}},\qquad 1-\theta=\sigma(-y).
\]

It keeps a small vacancy fraction accurate, where forming \(1-\theta\) by subtraction would lose digits. The equation to solve is

\[
h(y)=y-a\sigma(y)-x=0,\qquad h'(y)=1-a\sigma(y)[1-\sigma(y)] .
\]

The spinodals lie at \(\pm y_s\), with

\[
y_s=\ln\frac{1+s}{1-s}=2\,\mathrm{artanh}\,s .
\]

Thus \(h\) rises up to \(-y_s\), falls between \(-y_s\) and \(y_s\), and rises again. Three roots require \(h(-y_s)>0>h(y_s)\), that is, \(x_{lo}<x<x_{up}\), where

\[
x_{up}=-y_s-a\theta_{s-},\qquad x_{lo}=y_s-a\theta_{s+}.
\]

The spinodal pressures are \(e^{x_{lo}}/K\) and \(e^{x_{up}}/K\). Since \(\theta_{s+}-\theta_{s-}=s\) and \(a=4/(1-s^2)\),

\[
x_{up}-x_{lo}=as-2y_s=\frac{4s}{1-s^2}-4\,\mathrm{artanh}\,s .
\]

Just below \(T_c\), expand both terms: \(4(s+s^3)-4(s+s^3/3)=8s^3/3\). To leading order, the logarithmic width of the pressure window is therefore \((8/3)(1-T/T_c)^{3/2}\). A calculation slightly below \(T_c\) can easily miss so narrow a window.

## Finite brackets

At a root, \(y=x+a\sigma(y)\). Since \(0<\sigma<1\), every root satisfies

\[
x<y<x+a .
\]

The ends have known signs: \(h(x)=-a\sigma(x)<0\) and \(h(x+a)=a[1-\sigma(x+a)]>0\). For \(a>4\) the possible brackets are:

- Dilute root: \((x,-y_s)\), present if \(h(-y_s)\ge0\).
- Unstable root: \((-y_s,y_s)\), present if \(h(-y_s)>0>h(y_s)\).
- Dense root: \((y_s,x+a)\), present if \(h(y_s)\le0\).

The outer brackets cannot be inverted. If \(h(-y_s)\ge0\), then \(-y_s\ge x+a\theta_{s-}>x\). If \(h(y_s)\le0\), then \(y_s\le x+a\theta_{s+}<x+a\). At least one outer root exists: if \(h(-y_s)<0\), then \(h(y_s)<h(-y_s)<0\), so the dense root is present. Because \(h\) is monotonic in each bracket, no bracket hides a second root. For \(a\le4\), \(h\) never falls, and \((x,x+a)\) holds the one root.

## Selecting the equilibrium root

Measured from the empty surface, the grand potential at any coverage is

\[
\frac{\omega}{kT}=-\frac a2\theta^2-x\theta+\theta\ln\theta+(1-\theta)\ln(1-\theta).
\]

At a root, \(x=\ln\theta-\ln(1-\theta)-a\theta\), so

\[
-x\theta=-\theta\ln\theta+\theta\ln(1-\theta)+a\theta^2 .
\]

The \(\theta\ln\theta\) terms cancel, the two \(\ln(1-\theta)\) terms combine, and

\[
\frac{\omega}{kT}=\frac a2\theta^2+\ln(1-\theta)=\frac a2\theta^2-\ln(1+e^y).
\]

The root with the smallest value is the equilibrium one.

A second rule follows from the motion of the minima with \(\mu\). Along a branch of roots \(\theta_i(\mu)\), the change of \(\theta_i\) does not contribute to first order, because \(\partial\omega/\partial\theta=0\). What remains is \(d\omega_i/d\mu=-\theta_i\), so

\[
\frac{d}{d\mu}(\omega_{dense}-\omega_{dilute})=-(\theta_{dense}-\theta_{dilute})<0 .
\]

The two minima can therefore tie at no more than one pressure. To find it, write \(\theta=\tfrac12+\phi\) and \(x=-a/2+\delta\). The energy and reservoir terms become

\[
-\frac a2\left(\frac14+\phi+\phi^2\right)+\left(\frac a2-\delta\right)\left(\frac12+\phi\right)
=\frac a8-\frac\delta2-\frac a2\phi^2-\delta\phi .
\]

The mixing entropy is even in \(\phi\). At \(\delta=0\) the whole function is even, so the outer minima tie, with coverages that add to one. The coexistence pressure is

\[
p_{co}=\frac{e^{-a/2}}K=\frac{kT}{\Lambda^3}\exp\left[-\frac{E_b+u/2}{kT}\right].
\]

Above it the dense root wins; below it the dilute root wins. At \(p_{co}\) itself, \(T\) and \(p\) do not fix the coverage: any mixture of the two phases has the same bulk grand potential, and the total amount adsorbed must be given separately.

In the low-temperature limit, \(a\gg1\), the dilute coexisting phase has \(y\simeq-a/2\) and hence \(\theta\simeq e^{-a/2}\). The dense phase has the same small fraction of vacancies.

## Pseudocode

```
input T, p, m, E_b, u, tol
a = u/(kT);  x = ln(K p)
h(y) = y - a*sigma(y) - x
if a <= 4:
    brackets = [(x, x+a)]
else:
    ys = 2*artanh(sqrt(1 - 4/a))
    A = h(-ys);  B = h(ys);  brackets = []
    if A >= 0:          add (x, -ys)
    if A > 0 and B < 0: add (-ys, ys)
    if B <= 0:          add (ys, x+a)
for each bracket:
    y = bisect(h, bracket, tol)
    omega = kT*(a*sigma(y)^2/2 - log(1+exp(y)))
return all roots, and those with the least omega
       (two roots if their omegas tie within rounding)
```

In the middle bracket \(h\) falls, so the bisection must compare signs with the left end and not assume a rising function. Evaluate \(\ln(1+e^y)\) as \(\max(0,y)+\ln(1+e^{-|y|})\) to avoid overflow. Compute \(x\) as a sum of logarithms if \(K\) itself might overflow.

## Cost, stability and failure modes

A bracket of width \(W\) needs about \(\log_2(W/\mathrm{tol})\) halvings, each with one exponential. If only the equilibrium coverage is wanted, the sign of \(x+a/2\) names the outer bracket, and one bisection is enough.

An error \(\Delta y\) changes the coverage by \(\theta(1-\theta)\Delta y\), so a fixed tolerance in \(y\) gives a fixed relative accuracy in the odds \(\theta/(1-\theta)\). For very large \(|y|\), the spacing of floating-point numbers can exceed the tolerance; the bisection should also stop when the midpoint equals an end.

**Near a spinodal.** An error \(\eta\) in \(h\) normally moves a root by \(\eta/|h'|\), but \(h'\) vanishes here. Since \(h''=-a\sigma(1-\sigma)(1-2\sigma)\) and \(a\sigma(1-\sigma)=1\), \(|h''|=s\). The displacement is then about \(\sqrt{2\eta/s}\), and a bracket narrower than this does not mean a more accurate root.

**At the critical point.** With \(a=4\) and \(x=-2\), the expansion \(4\sigma(y)=2+y-y^3/12+\dots\) gives \(h\simeq y^3/12\). The root is triple, and its error grows to about \((12\eta)^{1/3}\).

**Near coexistence.** The difference of the two grand potentials is small and may be lost in rounding. The sign of \(x+a/2\) is then the cleaner criterion, though errors in the physical inputs will usually matter more.

**Fixed-point iteration.** The map \(F(\theta)=\sigma(x+a\theta)\) increases with \(\theta\). Starting from zero, the first step goes up, so by monotonicity every later step does too. If an iterate lies below the lowest root \(\theta_1\), then \(F(\theta)\le F(\theta_1)=\theta_1\), so the sequence cannot pass it. It converges to the lowest root whether or not that root is the equilibrium one. This is the failure described at the start.

## Worked example: molecular water on hydroxylated HfO2

The example treats water held reversibly, without dissociation, during low-temperature atomic layer deposition. The rough parameters are \(T=350\) K, \(E_b=0.60\) eV, \(|w|=0.06\) eV, \(z=4\) and a site area of 0.10 nm². Then \(u=0.24\) eV and \(kT=0.03016\) eV, so

\[
a=\frac{0.24}{0.03016}=7.957,\qquad \frac{T}{T_c}=\frac4a=0.503,\qquad s=\sqrt{0.497}=0.705 .
\]

The mean-field critical temperature is 696 K. The spinodal coverages are \((1\mp0.705)/2=0.147\) and 0.853, with \(y_s=1.755\). The thermal wavelength, 0.0220 nm, leads to \(K=0.1279\) Torr⁻¹. The three-root window runs from 0.051 to 0.418 Torr, and

\[
p_{co}=\frac{e^{-3.979}}{0.1279}=0.146\ \text{Torr}=19.5\ \text{Pa}.
\]

The coexisting coverages are 0.022 and 0.978. The low-temperature estimate \(e^{-a/2}=0.019\) is already close to the first.

At 0.20 Torr, \(x=\ln(0.1279\times0.20)=-3.666\). The decisive signs are

\[
h(-y_s)=-1.755-7.957(0.1474)+3.666=0.738,
\]
\[
h(y_s)=1.755-7.957(0.8526)+3.666=-1.363 .
\]

All three brackets are therefore occupied. A tolerance of \(10^{-12}\) in \(y\) takes 41 or 42 halvings in each and gives:

- \(\theta=0.032\), \(\omega=-0.86\) meV per site: metastable.
- \(\theta=0.420\), \(\omega=4.75\) meV per site: unstable.
- \(\theta=0.985\), \(\omega=-9.86\) meV per site: equilibrium.

For the last root, \(\omega/kT=3.979(0.9848)^2-4.186=-0.327\), and multiplying by 30.16 meV gives the listed value.

At 0.10 Torr there are again three roots, but the order is reversed: the dilute root at 0.014 has \(-0.405\) meV per site, and the dense one at 0.965 has \(+10.55\). At 0.02 Torr the single root is 0.0026; at 1.00 Torr it is 0.997. With temperature held fixed, the equilibrium coverage jumps at 0.146 Torr, not at either spinodal.

Two independent tests support the scheme. In 300 random cases with \(0.5<a<15\) and \(x\) within 4 of \(-a/2\), the roots and the selected minimum matched a grid scan of \(\omega\) to within two grid spacings in \(y\); 99 cases had three roots. A direct grand-canonical sum for 20,000 sites, with equal weak attraction between all pairs, reproduced the selected coverages at 0.10 and 0.20 Torr within 0.001.

## What the model leaves out

**Correlations.** Real neighbours are not randomly mixed. For a nearest-neighbour lattice gas, a configuration with \(N\) molecules and \(P\) occupied pairs has the logarithmic weight \(xN+bP\), with \(b=|w|/kT\). Exchanging molecules and vacancies replaces \(N\) by \(M-N\) and \(P\) by \(zM/2-zN+P\). Apart from a constant, the weight becomes \((-x-zb)N+bP\), which is unchanged if \(x=-zb/2=-a/2\). The coexistence pressure therefore survives correlations wherever this lattice gas has two phases.

The critical temperature does not survive. Transfer matrices for endless square-lattice strips 6 and 8 sites wide, matched at equal ratio of correlation length to width, put it near 396 K instead of 696 K. Wider strips lower this by about 1 K, towards the exact square-lattice value \(|w|/[2k\ln(1+\sqrt2)]=395\) K. At 350 K, a strip 10 sites wide gives coverages of 0.019 at 0.10 Torr and 0.978 at 0.20 Torr. The selected phase is the same, but mean field underestimates the minority fraction, molecules or vacancies, by roughly 30% relative to the strip.

**Unequal sites.** Let the binding energies have a Gaussian spread, and let \(t\) be the deviation divided by \(kT\). The coverage then obeys \(\theta=\langle\sigma(x+a\theta+t)\rangle\). The right side is steepest where \(x+a\theta=0\), with slope \(a\langle\sigma(t)[1-\sigma(t)]\rangle\). Three roots need a slope above one. For this example the loop disappears at a standard deviation of 0.080 eV, still within mean field. The nearest-neighbour lattice gas is far more fragile: independent random site energies act as a random field, and in two dimensions any spread rounds the jump on a large enough surface. On a lattice of 48×48 sites at 350 K, a spread of 0.02 eV already leaves the coverage near one half at \(p_{co}\), whether the surface starts empty or full.

**Time.** Minimising \(\omega\) says which state is stable, not how soon it forms. If every molecule striking a vacancy sticks, balancing arrivals and departures gives the residence time

\[
\tau=\frac{\theta}{1-\theta}\,\frac{\sqrt{2\pi mkT}}{pA},
\]

where \(A\) is the site area. In the dense layer at 0.20 Torr the mean-field coverage gives 0.73 ms, and the strip coverage of 0.978 gives about 0.5 ms. Both are short beside a pulse of roughly a second. Nucleation of the dense phase is a separate process. In mean field the barrier between the two minima grows with \(M\), so a large surface under rising pressure stays on the dilute branch up to the spinodal.

With nearest-neighbour attraction, only a small dense island has to form. On the square lattice its edge costs \(\gamma=b/2+\ln\tanh(b/4)\simeq0.22\), in units of \(kT\) per site length, while each site in it gains about \(x+a/2=0.31\) at 0.20 Torr. The classical barrier for a round island, \(\pi\gamma^2/0.31\), is then only about \(0.5\,kT\). The critical radius, \(\gamma/0.31\simeq0.7\) site lengths, is below one site, so the formula is outside its range. It only indicates that no appreciable barrier protects the metastable branch here. A pressure closer to coexistence raises the barrier. Cooling at fixed pressure need not: it makes the edge more costly, but it also lowers \(p_{co}\). At 340 K and 0.20 Torr the gain per site has grown to about \(1.1\,kT\), and the same estimate falls to about \(0.2\,kT\). At 300 K the gain is about \(4.7\,kT\), beyond the upper spinodal at about \(1.5\,kT\), so even in mean field no dilute branch is left.

**The real process.** HfO2 can also be deposited from water well above 350 K, for example at 250 °C, or 523 K. At 523 K the mean-field model still has \(a=5.3>4\), but the correlated lattice gas is above its critical temperature, so the mean-field loop should not be trusted. At 0.20 Torr the mean-field coverage of molecular water is then about \(10^{-5}\). Real hydroxylated surfaces also break the assumption of identical sites, and water can dissociate on them. The coexistence pressure depends exponentially on the energies: at 350 K, a change of 0.1 eV in \(E_b\) moves \(p_{co}\) by a factor of about 28, and the same change in \(u/2\) would do as much. The value 0.146 Torr is thus a property of the chosen parameters, not a process setting. A second layer is less of a concern if it binds about as strongly as liquid water, since 0.20 Torr is only about \(7\times10^{-4}\) of a rough saturation pressure of 300 Torr. The values of the worked example are listed in the numerical output.

## Computed values

```
temperature T = 350 K, kT = 0.03016 eV
binding energy E_b = 0.60 eV (rough)
neighbour attraction |w| = 0.06 eV (rough), z = 4
molecular mass = 18.015 u, site area = 0.10 nm2 (rough)
u = z|w| = 0.24 eV, a = u/kT = 7.9574
mean-field critical temperature = 696.3 K, T/T_c = 0.5027
thermal wavelength = 0.02199 nm
Langmuir constant K = 0.12788 1/Torr
spinodal coverages = 0.1474, 0.8526
spinodal y_s = 1.7552
spinodal x: upper -2.9281, lower -5.0293
spinodal pressures: lower 0.0512 Torr, upper 0.4184 Torr
coexistence x = -3.9787, p_co = 0.1463 Torr = 19.51 Pa
coexisting coverages = 0.0218, 0.9782
brackets at 0.20 Torr, x = -3.6661, x+a = 4.2913:
  y from -3.6661 to -1.7552: h = -0.1984, 0.7380; root y = -3.4121, 41 halvings
  y from -1.7552 to 1.7552: h = 0.7380, -1.3633; root y = -0.3215, 42 halvings
  y from 1.7552 to 4.2913: h = -1.3633, 0.1074; root y = 4.1703, 42 halvings
p = 0.02 Torr, x = -5.9687, roots: 1
  theta = 0.00260, grand potential = -0.078 meV/site  <- equilibrium
p = 0.10 Torr, x = -4.3592, roots: 3
  theta = 0.01411, grand potential = -0.405 meV/site  <- equilibrium
  theta = 0.59743, grand potential = 15.388 meV/site
  theta = 0.96513, grand potential = 10.552 meV/site
p = 0.20 Torr, x = -3.6661, roots: 3
  theta = 0.03192, grand potential = -0.856 meV/site
  theta = 0.42031, grand potential = 4.754 meV/site
  theta = 0.98479, grand potential = -9.864 meV/site  <- equilibrium
p = 1.00 Torr, x = -2.0566, roots: 1
  theta = 0.99721, grand potential = -58.054 meV/site  <- equilibrium
fixed-point iteration from empty, 0.20 Torr: theta = 0.03192
random tests: 300 cases, 99 with three roots
critical temperature from strips 6 and 8 = 396.0 K
strip coverage at 0.10 Torr: width 8 0.0194, width 10 0.0194
strip coverage at 0.20 Torr: width 8 0.9783, width 10 0.9783
site-energy spread removing mean-field loop = 0.0801 eV
p_co factor for 0.1 eV change of E_b = 27.5
0.20 Torr over rough saturation pressure 300 Torr = 6.7e-04
residence time in dense layer, 0.20 Torr = 0.732 ms
at 523 K: a = 5.325, mean-field p_co = 1073 Torr
at 523 K and 0.20 Torr: theta = 1.30e-05
```
